Equibiaxial stress in the ring-on-ring test

A disc lies on a support ring and is pressed from above by a smaller, concentric load ring. Inside the load ring the lower face carries the same tension in every in-plane direction. These notes derive that tension.

1. Premises

• Disc: radius R, uniform thickness h, flat and stress-free before loading. Material: homogeneous, isotropic, linear elastic, with Young's modulus E and Poisson ratio ν, 0 ≤ ν < 1/2.
• Rings: support ring of radius a below, load ring of radius b above, 0 < b < a < R. Each acts as a frictionless vertical line force, uniform around its circumference. The total load is F. The weight of the disc is left out.
• Thin-plate (Kirchhoff) bending: straight normals to the mid-surface stay straight and normal to it, and the stress σ_z across the thickness is set to zero.
• Small slopes: the mid-surface strain quadratic in the slope is dropped, and the mid-surface is taken as unstretched.
• The rim r = R is free.

2. Conventions

r is the distance from the axis, and z points downward from the mid-surface, so the lower face is z = h/2. The deflection w(r) is positive downward. The slope variable is φ = −dw/dr, and a prime means d/dr. Tensile stress is positive. Bending moments per unit length are

M_r = ∫ σ_r z dz,  M_θ = ∫ σ_θ z dz,  z from −h/2 to h/2.

A positive moment therefore puts the lower face in tension. ln is the natural logarithm.

3. From slope to moments

A normal tilts with the mid-surface, so a point at height z moves radially by u = −z dw/dr = zφ. The strains are

ε_r = du/dr = zφ′,  ε_θ = u/r = zφ/r.

Hooke's law with σ_z = 0 reads σ_r = E(ε_r + νε_θ)/(1 − ν²), and likewise for σ_θ with the indexes exchanged. Multiply by z and integrate, using ∫ z² dz = h³/12:

M_r = D(φ′ + νφ/r),  M_θ = D(φ/r + νφ′),  D = Eh³/[12(1 − ν²)].  (1)

The stresses are linear in z, hence σ_r = 12M_r z/h³ and σ_θ = 12M_θ z/h³. On the lower face

σ_r = 6M_r/h²,  σ_θ = 6M_θ/h².  (2)

4. Balance of moments

Let P(r) be the net downward external force on the part of the disc inside radius r. Vertical balance of the whole disc makes the support reaction equal to F, upward. Thus

P = 0 for r < b,
P = F for b < r < a,
P = F − F = 0 for a < r < R.

Cut out an element between r and r + dr, with opening angle dθ, away from the rings. Take moments about the tangential direction, counted positive in the sense of M_r on the outer face.

• Outer and inner faces: the couples M_r r dθ differ by (rM_r)′ dr dθ.
• Two side faces: their couples M_θ dr are turned by dθ against each other. Their resultant is −M_θ dr dθ.
• Shear: the inner material pushes the inner face down with P dθ/(2π), and the outer material holds the outer face up with the same force. This pair has arm dr and moment +P dr dθ/(2π).

The sum vanishes:

(rM_r)′ − M_θ + P/(2π) = 0.  (3)

5. The moment sum

Define S = M_r + M_θ. By (1),

S = D(1 + ν)(φ′ + φ/r).  (4)

Insert (1) into (3). The terms νφ′ cancel, leaving

D(rφ″ + φ′ − φ/r) = −P/(2π).

The bracket equals r(φ′ + φ/r)′, because (φ/r)′ = φ′/r − φ/r². With (4) this becomes

S′ = −(1 + ν)P/(2πr).  (5)

S is continuous at both rings. The slope φ has no jump, since a jump would be a kink with unbounded strain. M_r has no jump, since a line force applies no line couple and (3), integrated over a strip of vanishing width, contributes nothing. By (1), φ′ = M_r/D − νφ/r is then continuous, and so is S.

Call S₀ the value on the axis. Integrating (5) outward gives

S = S₀ for r ≤ b,
S = S₀ − (1 + ν)(F/2π) ln(r/b) for b ≤ r ≤ a,
S = S₀ − (1 + ν)(F/2π) ln(a/b) for a ≤ r ≤ R.  (6)

One constant, S₀, remains.

6. The free rim fixes S₀

Put M_θ = S − M_r into (3) and multiply by r. Since r(rM_r)′ + rM_r = (r²M_r)′,

(r²M_r)′ = r[S − P/(2π)].  (7)

Integrate from 0 to R. At the axis r²M_r = 0 because M_r is finite there. At the rim M_r = 0 because the rim is free. Hence

∫₀ᴿ rS dr = (1/2π) ∫₀ᴿ rP dr = F(a² − b²)/(4π).  (8)

The left side needs the integral of r times the logarithms in (6). Integration by parts gives

∫ from b to a of r ln(r/b) dr = (a²/2) ln(a/b) − (a² − b²)/4.

The outer zone adds [(R² − a²)/2] ln(a/b). The two together are (R²/2) ln(a/b) − (a² − b²)/4. So (8) reads

S₀R²/2 − (1 + ν)(F/2π)[(R²/2) ln(a/b) − (a² − b²)/4] = F(a² − b²)/(4π).

Multiply by 2/R² and solve for S₀:

S₀ = (F/2π){(1 + ν) ln(a/b) + [1 − (1 + ν)/2](a² − b²)/R²}.

Since 1 − (1 + ν)/2 = (1 − ν)/2,

S₀ = (F/2π)[(1 + ν) ln(a/b) + (1 − ν)(a² − b²)/(2R²)].  (9)

7. Stress inside the load ring

For r < b, P = 0 and S = S₀. Equation (7) integrates from the axis to r²M_r = r²S₀/2. Therefore

M_r = S₀/2,  M_θ = S₀ − M_r = S₀/2.

Both moments are equal and independent of r. Call their common value M₀ = S₀/2. With (2), the lower face carries

σ = 6M₀/h² = 3S₀/h²,

and with (9)

σ = [3F/(2πh²)] [(1 + ν) ln(a/b) + (1 − ν)(a² − b²)/(2R²)].  (10)

The two in-plane principal stresses coincide and the shear stress between them is zero, so the tension is σ in every in-plane direction: the state is equibiaxial. The upper face carries −σ. Young's modulus has dropped out: it enters only through D, which cancels when (4) is used to obtain (5), and the rim condition M_r = 0 does not bring it back.

8. Stress outside the load ring

Between the rings, integrate (7) from b to r with P = F, starting from b²M₀:

M_r = M₀ − (F/4π)[(1 + ν) ln(r/b) + (1 − ν)(1 − b²/r²)/2],
M_θ = M₀ − (F/4π)[(1 + ν) ln(r/b) − (1 − ν)(1 − b²/r²)/2].  (11)

The second line is S − M_r. Here M_θ ≥ M_r, and

M_θ′ = −(F/4π)[(1 + ν)/r − (1 − ν)b²/r³] < 0 for r > b,

since (1 + ν)r² > (1 − ν)b².

Beyond the support, (6) and (9) give the constant sum

S_a = (F/2π)(1 − ν)(a² − b²)/(2R²) > 0.

Integrating (7) with P = 0 and M_r(R) = 0 yields

M_r = (S_a/2)(1 − R²/r²),  M_θ = (S_a/2)(1 + R²/r²).  (12)

Again M_θ ≥ M_r, and M_θ falls with r. M_θ is continuous at both rings, since S and M_r are. The largest tension on the lower face is therefore σ, and it occupies the area inside the load ring.

At the rim M_θ = S_a, so the hoop stress on the lower face there is

σ_rim = 6S_a/h² = 3F(1 − ν)(a² − b²)/(2πh²R²).  (13)

9. A bound on the slope

The small-slope premise drops a mid-surface strain φ²/2. It can be compared with the bending strain at the face. Solving (1) for φ gives

φ = r(M_θ − νM_r)/[D(1 − ν²)].

Inside the load ring φ = κr, with curvature

κ = M₀/[D(1 + ν)] = 2σ(1 − ν)/(Eh).  (14)

Between the rings, (11) gives

φ = κr − [Fr/(4πD)] [ln(r/b) − (1 − b²/r²)/2].

The last bracket is zero at r = b and has derivative 1/r − b²/r³ ≥ 0, so it is not negative. Hence φ ≤ κr ≤ κa up to the support. Beyond it, (12) gives

φ = S_a[(1 − ν)r + (1 + ν)R²/r]/[2D(1 − ν²)],

whose derivative is proportional to (1 − ν) − (1 + ν)R²/r² ≤ −2ν ≤ 0, so φ does not rise again. Moreover φ ≥ 0 throughout: M_θ > 0 and M_r ≤ M_θ give M_θ − νM_r ≥ (1 − ν)M_θ > 0.

Thus φ²/2 ≤ κ²a²/2 on the whole disc. The bending strain at the face inside the load ring is κh/2. The ratio of the dropped strain to this bending strain is at most

ρ = κa²/h.  (15)

10. Illustration: a borosilicate carrier-glass disc

Take a model disc of this kind with assumed ν = 0.2 and assumed E = 64 GPa. Given dimensions and load:

R = 20 mm, h = 1.1 mm, a = 10 mm, b = 5 mm, F = 100 N.

The pieces of (10) are

3F/(2πh²) = 39.5 MPa,
(1 + ν) ln(a/b) = 0.832,
(1 − ν)(a² − b²)/(2R²) = 0.0750.

Their combination is

σ = 39.5 MPa × (0.832 + 0.0750) = 35.8 MPa.

Equation (13) gives a rim hoop stress of 5.92 MPa, which is 0.165 of σ.

For the slope premise, (14) gives κ = 0.813 m⁻¹ and (15) gives ρ = 0.0739. The dropped strain is thus below one tenth of the bending strain at the face inside the load ring.

For this model disc, the equibiaxial tension on the lower face inside the load ring is σ = 35.8 MPa.